# Electron energy for ejecting a stationary carbon atom from graphene: a program that tests the result

```python
"""Electron energy needed to eject a carbon atom from graphene.

Result under test: an electron of kinetic energy T can give an atom at rest
at most W_max = 2 M T (T + 2 m) / ((M + m)^2 + 2 M T), so that a displacement
threshold W_d is reached at
  T_th = W_d/2 - m + sqrt((m^2 + M W_d/2) (1 + W_d/(2 M))).
m, M: rest energies of electron and atom (eV); momenta are times c (eV).
The independent road is a collision worked out by Lorentz boosts to the
centre-of-mass frame and back, with 40-digit arithmetic.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq

mp.mp.dps = 40
m = const.physical_constants["electron mass energy equivalent in MeV"][0] * 1e6
u = const.physical_constants[
    "atomic mass constant energy equivalent in MeV"][0] * 1e6
M = 12 * u                      # carbon-12 atom, by definition of u
W_d = 17.0                      # displacement threshold, eV
k_B = const.k / const.e         # eV/K
T_sheet = 300.0                 # K
eps_top = 0.110                 # rough top energy of normal vibrations, eV
bond = 0.142e-9                 # rough carbon-carbon distance, m


def max_transfer(T, mass=M):
    return 2 * mass * T * (T + 2 * m) / ((mass + m)**2 + 2 * mass * T)


def threshold(W, mass=M):
    return W / 2 - m + np.sqrt((m**2 + mass * W / 2) * (1 + W / (2 * mass)))


def threshold_heavy(W, mass=M):
    return np.sqrt(m**2 + mass * W / 2) - m


def collide(T, theta, P0=0.0):
    """Atom's kinetic energy and recoil angle after elastic scattering.

    theta: deflection in the centre-of-mass frame; P0: atom's initial
    momentum along the beam.
    """
    T, P0, me, Ma = mp.mpf(T), mp.mpf(P0), mp.mpf(m), mp.mpf(M)
    p = mp.sqrt(T * (T + 2 * me))
    E_atom = mp.sqrt(Ma**2 + P0**2)
    beta = (p + P0) / (T + me + E_atom)
    gamma = 1 / mp.sqrt(1 - beta**2)
    q = gamma * (P0 - beta * E_atom)
    E_cm = gamma * (E_atom - beta * P0)
    qz, qx = q * mp.cos(theta), q * mp.sin(theta)
    Pz = gamma * (qz + beta * E_cm)
    return gamma * (E_cm + beta * qz) - Ma, mp.atan2(abs(qx), Pz)


# Recoil energy against recoil angle, and the head-on maximum
T_test = 1.0e5
p2 = T_test * (T_test + 2 * m)
head_on = collide(T_test, mp.pi)[0]
for theta in (0.5, 1.2, 2.0, 2.9):
    W, phi = collide(T_test, theta)
    c2 = float(mp.cos(phi))**2
    W_formula = 2 * M * p2 * c2 / ((T_test + m + M)**2 - p2 * c2)
    assert abs(W_formula / float(W) - 1) < 1e-9
    assert W < head_on
    assert abs(float(W / head_on) - np.sin(theta / 2)**2) < 1e-9
for T in (1e3, 8e4, 3e5, 5e6):
    assert abs(max_transfer(T) / float(collide(T, mp.pi)[0]) - 1) < 1e-9

# Threshold found by root search on the boosted collision
T_th = threshold(W_d)
T_root = brentq(lambda T: float(collide(T, mp.pi)[0] - W_d), 1e3, 1e6)
assert abs(T_root - T_th) < 1e-3
assert 85.5e3 < T_th < 86.5e3
T_heavy = threshold_heavy(W_d)
assert abs(T_heavy / T_root - 1) < 2e-4     # neglects terms of order m/M

# Newtonian law is the slow-electron limit of the boosted collision
newton_ratio = 4 * m * M / (m + M)**2
assert abs(float(collide(1.0, mp.pi)[0]) / newton_ratio - 1) < 3e-6
T_newton = W_d / newton_ratio
assert abs(T_heavy * (1 + T_heavy / (2 * m)) / T_newton - 1) < 2e-4

# Sensitivity to the threshold, against a finite difference of root searches
slope = M / (4 * (T_th + m))
roots = [brentq(lambda T: float(collide(T, mp.pi)[0] - W), 1e3, 1e6)
         for W in (W_d - 0.1, W_d + 0.1)]
assert abs((roots[1] - roots[0]) / 0.2 / slope - 1) < 1e-3

# Smallest deflection that still transfers W_d at 100 keV; it ejects the atom
# only if the threshold is the same for oblique recoil as along the normal
theta_min = 2 * np.arcsin(np.sqrt(W_d / max_transfer(1e5)))
assert abs(float(collide(1e5, theta_min)[0]) - W_d) < 1e-6


# Mean kinetic energy of a harmonic mode, tested by grid diagonalization
def mode_kinetic(eps, kT):
    return eps / 4 / np.tanh(eps / (2 * kT))


x = np.linspace(-12, 12, 401)
h = x[1] - x[0]
kin = (np.eye(x.size) - 0.5 * np.eye(x.size, k=1)
       - 0.5 * np.eye(x.size, k=-1)) / h**2
levels, states = np.linalg.eigh(kin + np.diag(x**2 / 2))
weights = np.exp(-(levels - levels[0]) / 0.5)
kin_mean = np.sum(weights * np.sum(states * (kin @ states), axis=0))
kin_mean /= weights.sum()
assert abs(kin_mean / mode_kinetic(1.0, 0.5) - 1) < 3e-3  # grid error h^2

# Flat mode density for frequency proportional to k^2 in two dimensions.
# The k^2 law holds only for long acoustic bending waves; using the flat
# density for all normal modes up to eps_top is a rough model, which puts the
# zero-point kinetic energy about 15 per cent too low.
n = np.arange(-300, 301)
k2 = (n[:, None]**2 + n[None, :]**2) / 300.0**2
for part in (0.2, 0.5, 0.8):
    assert abs(np.sum(k2 <= part) / np.sum(k2 <= 1) - part) < 2e-3

# Atom moving along the beam at its rms thermal and zero-point speed
K_vib = quad(lambda e: mode_kinetic(e, k_B * T_sheet),
             1e-9, eps_top)[0] / eps_top
K_zero = eps_top / 8
K_cold = quad(lambda e: mode_kinetic(e, k_B * 1.0),
              1e-9, eps_top)[0] / eps_top
assert abs(K_cold / K_zero - 1) < 1e-2      # 1 K is nearly the ground state
p_moving = np.sqrt(2 * M) * (np.sqrt(W_d) - np.sqrt(K_vib)) / 2
T_moving = np.sqrt(m**2 + p_moving**2) - m
P_vib = np.sqrt(2 * M * K_vib)
T_moving_root = brentq(
    lambda T: float(collide(T, mp.pi, P_vib)[0] - W_d), 1e3, 1e6)
assert abs(T_moving - T_moving_root) < 20   # neglected recoil, about 10 eV
v_vib = const.c * np.sqrt(2 * K_vib / M)

# Duration of the impact against the shortest period of normal vibration
p_th = np.sqrt(T_th * (T_th + 2 * m))
beta_th = p_th / (T_th + m)
t_pass = bond / (beta_th * const.c)
period = const.h / (eps_top * const.e)
v_recoil = const.c * np.sqrt(2 * W_d / M)
assert t_pass < 1e-3 * period

print(f"Electron rest energy: {m/1e3:.3f} keV")
print(f"Carbon-12 atom rest energy: {M/1e6:.2f} MeV")
print(f"Mass ratio atom/electron: {M/m:.1f}")
print(f"Displacement threshold (input): {W_d:.1f} eV")
print(f"Threshold electron energy, full formula: {T_th/1e3:.3f} keV")
print(f"Same, root search on boosted collision: {T_root/1e3:.3f} keV")
print(f"Same, heavy-atom limit: {T_heavy/1e3:.3f} keV")
print(f"Recoil correction (full - heavy): {T_th-T_heavy:.1f} eV")
print(f"Newtonian estimate: {T_newton/1e3:.2f} keV")
print(f"Newtonian excess over full: {(T_newton-T_th)/1e3:.2f} keV")
print(f"Electron momentum times c at threshold: {p_th/1e3:.2f} keV")
print(f"Electron speed/c at threshold: {beta_th:.4f}")
for T in (60e3, 80e3, 100e3, 200e3):
    print(f"Largest transfer at {T/1e3:.0f} keV: {max_transfer(T):.2f} eV")
print(f"Least deflection giving W_d at 100 keV: {np.degrees(theta_min):.1f} deg")
print(f"Sensitivity dT/dW_d: {slope/1e3:.2f} keV per eV")
for W in (16.0, 18.0, 20.0, 22.0):
    print(f"Electron energy if W_d = {W:.0f} eV: {threshold(W)/1e3:.2f} keV")
print(f"Sheet temperature (input): {T_sheet:.0f} K")
print(f"Top normal vibration energy (rough input): {eps_top*1e3:.0f} meV")
print(f"Zero-point kinetic energy along normal (rough): {K_zero*1e3:.2f} meV")
print(f"Kinetic energy along normal at 300 K (rough): {K_vib*1e3:.2f} meV")
print(f"Rms normal speed at 300 K: {v_vib:.0f} m/s")
print(f"Threshold, atom at +1 rms speed, formula: {T_moving/1e3:.2f} keV")
print(f"Same, boosted collision: {T_moving_root/1e3:.2f} keV")
print(f"Shift due to this motion: {(T_moving_root-T_th)/1e3:.2f} keV")
shift_nuc = threshold(W_d, M - 6 * m) - T_th
print(f"Shift if bare nuclear mass is used: {shift_nuc:.1f} eV")
print(f"Threshold for atom of mass 13 u: {threshold(W_d, 13*u)/1e3:.2f} keV")
print(f"Bond length (rough input): {bond*1e9:.3f} nm")
print(f"Electron passage time over a bond: {t_pass*1e18:.3f} as")
print(f"Shortest normal vibration period: {period*1e15:.1f} fs")
print(f"Recoil speed of atom at 17 eV: {v_recoil/1e3:.2f} km/s")
print(f"Atom's path during passage: {v_recoil*t_pass*1e9:.2e} nm")
print("OK")
```

Printed output:

```
Electron rest energy: 510.999 keV
Carbon-12 atom rest energy: 11177.93 MeV
Mass ratio atom/electron: 21874.7
Displacement threshold (input): 17.0 eV
Threshold electron energy, full formula: 85.778 keV
Same, root search on boosted collision: 85.778 keV
Same, heavy-atom limit: 85.769 keV
Recoil correction (full - heavy): 8.5 eV
Newtonian estimate: 92.98 keV
Newtonian excess over full: 7.20 keV
Electron momentum times c at threshold: 308.26 keV
Electron speed/c at threshold: 0.5165
Largest transfer at 60 keV: 11.61 eV
Largest transfer at 80 keV: 15.77 eV
Largest transfer at 100 keV: 20.07 eV
Largest transfer at 200 keV: 43.72 eV
Least deflection giving W_d at 100 keV: 133.9 deg
Sensitivity dT/dW_d: 4.68 keV per eV
Electron energy if W_d = 16 eV: 81.08 keV
Electron energy if W_d = 18 eV: 90.44 keV
Electron energy if W_d = 20 eV: 99.67 keV
Electron energy if W_d = 22 eV: 108.75 keV
Sheet temperature (input): 300 K
Top normal vibration energy (rough input): 110 meV
Zero-point kinetic energy along normal (rough): 13.75 meV
Kinetic energy along normal at 300 K (rough): 18.52 meV
Rms normal speed at 300 K: 546 m/s
Threshold, atom at +1 rms speed, formula: 80.58 keV
Same, boosted collision: 80.59 keV
Shift due to this motion: -5.19 keV
Shift if bare nuclear mass is used: -21.8 eV
Threshold for atom of mass 13 u: 92.38 keV
Bond length (rough input): 0.142 nm
Electron passage time over a bond: 0.917 as
Shortest normal vibration period: 37.6 fs
Recoil speed of atom at 17 eV: 16.53 km/s
Atom's path during passage: 1.52e-05 nm
OK
```
